# How thick an amorphous layer can regrow before random nucleation: test program

```python
"""
Planar epitaxial regrowth of an amorphous layer against random nucleation.

Result under test: the epitaxial fraction left at the free surface is
    P = exp(-(pi/6) I L^4 / v),
so the thickness that keeps a fraction P is
    L_P = (6 ln(1/P) / pi)^(1/4) * (v/I)^(1/4).
Symbols: v front speed, I nucleation rate per volume, L layer thickness,
t0 incubation time, J nucleation rate per surface area,
kappa = (speed of random grains)/(speed of the front).
The simulation follows actual nuclei; it uses none of the derived counts.
"""
import numpy as np
from scipy import constants
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.optimize import brentq

rng = np.random.default_rng(2024)


def thickness(v, I, P):
    return (6 * np.log(1 / P) / np.pi * v / I) ** 0.25


def count_at_depth(z, L, v, I):
    cut = np.maximum(2 * z - L, 0.0)
    return I / v * (np.pi * z**4 / 3 - np.pi * L * cut**3 / 6)


def simulate(v, I, L, heights, t0=0.0, J=0.0, runs=40, probes=800):
    """Epitaxial fractions at given heights, laterally periodic layer."""
    width, t_end = 20 * L, L / v
    fractions = np.zeros(len(heights))

    def distance_squared(dx, dy, dz):
        dx = dx - width * np.rint(dx / width)
        dy = dy - width * np.rint(dy / width)
        return dx**2 + dy**2 + dz**2

    for _ in range(runs):
        span = t_end - t0
        n_bulk = rng.poisson(I * width**2 * L * span)
        n_surf = rng.poisson(J * width**2 * span)
        n = n_bulk + n_surf
        x, y = rng.uniform(0, width, (2, n))
        z = np.concatenate([rng.uniform(0, L, n_bulk), np.full(n_surf, L)])
        birth = rng.uniform(t0, t_end, n)
        order = np.argsort(birth)
        x, y, z, birth = x[order], y[order], z[order], birth[order]
        real = np.empty((4, n))
        m = 0
        for a, b, c, t in zip(x, y, z, birth):
            if c <= v * t:
                continue                      # already crystal behind the front
            d2 = distance_squared(real[0, :m] - a, real[1, :m] - b,
                                  real[2, :m] - c)
            if np.any(d2 < (v * (t - real[3, :m])) ** 2):
                continue                      # already inside a random grain
            real[:, m] = a, b, c, t
            m += 1
        for k, h in enumerate(heights):
            px, py = rng.uniform(0, width, (2, probes, 1))
            radius = np.maximum(h - v * real[3, :m], 0.0)
            d2 = distance_squared(px - real[0, :m], py - real[1, :m],
                                  h - real[2, :m])
            fractions[k] += np.mean(~np.any(d2 < radius**2, axis=1))
    return fractions / runs


# --- Main law, with different speeds and rates, and the depth profile
v_a, I_a = 5.0, 0.02
L_a = thickness(v_a, I_a, 0.5)
sim_surface, sim_inside = simulate(v_a, I_a, L_a, [L_a, 0.8 * L_a])
inside_formula = np.exp(-count_at_depth(0.8 * L_a, L_a, v_a, I_a))
assert abs(sim_surface - 0.5) < 0.03
assert abs(sim_inside - inside_formula) < 0.03
depth_grid = np.linspace(0, 1, 1001)
assert np.all(np.diff(count_at_depth(depth_grid, 1.0, 1.0, 1.0)) > 0)

# --- Exponent in L measured from two simulated thicknesses
L_thin, L_thick = 0.8, 1.3
P_thin = simulate(1.0, 1.0, L_thin, [L_thin])[0]
P_thick = simulate(1.0, 1.0, L_thick, [L_thick])[0]
exponent = (np.log(np.log(P_thick) / np.log(P_thin))
            / np.log(L_thick / L_thin))
assert abs(exponent - 4) < 0.4               # sampling error is about 0.1
assert abs(P_thick - np.exp(-np.pi / 6 * L_thick**4)) < 0.03

# --- Nucleation that starts abruptly at t0 shifts the thickness by v*t0
L_inc = 1.0 * 0.7 + thickness(1.0, 1.0, 0.5)
P_inc = simulate(1.0, 1.0, L_inc, [L_inc], t0=0.7)[0]
assert abs(P_inc - 0.5) < 0.03

# --- Added nucleation on the free surface
P_both = simulate(1.0, 0.5, 1.0, [1.0], J=0.4)[0]
P_both_formula = np.exp(-np.pi / 6 * 0.5 - np.pi / 3 * 0.4)
assert abs(P_both - P_both_formula) < 0.03

# --- Slower grains: sample birth events, L = v = 1
kappa = 0.3
samples = 400000
bx, by = rng.uniform(-kappa, kappa, (2, samples))
bz, bt = rng.uniform(0, 1, (2, samples))
rho2 = bx**2 + by**2
blocked = np.zeros(samples, dtype=bool)
for s in np.linspace(0, 1, 301):
    reach = kappa * np.maximum(s - bt, 0.0)
    direct = rho2 + (bz - s) ** 2 < reach**2
    blocked |= direct                        # last pass: s = 1, the surface
box = 4 * kappa**2
direct_sampled, column_sampled = box * direct.mean(), box * blocked.mean()
direct_formula = np.pi / 6 * kappa**3
column_formula = np.pi / 12 * kappa**2 * (1 + kappa**2)
assert abs(direct_sampled / direct_formula - 1) < 0.04
assert abs(column_sampled / column_formula - 1) < 0.04

# --- Worked example: rough values for (100) silicon near 600 C
v = 1.0                                      # nm/s
I_cm = 3e8                                   # cm^-3 s^-1
I = I_cm * 1e-21                             # nm^-3 s^-1
E_v, E_I = 2.7, 5.0                          # eV
P_e, P_good = np.exp(-1), 0.99
scale = (v / I) ** 0.25
L_e, L_good = thickness(v, I, P_e), thickness(v, I, P_good)
L_implant = 200.0
random_fraction = -np.expm1(-np.pi / 6 * I * L_implant**4 / v)

t_inc = 3600.0
L_with_inc = v * t_inc + L_e
L_slow_low = (v / I / column_formula) ** 0.25
L_slow_high = (v / I / direct_formula) ** 0.25
J_equal = I * L_e / 2                        # nm^-2 s^-1


def excess_surface(L):
    return np.pi / 6 * I * L**4 / v + np.pi / 3 * J_equal * L**3 / v - 1


L_surface = brentq(excess_surface, 1.0, L_e)

kB = constants.k / constants.e               # eV/K
T_low = constants.zero_Celsius + 600
T_high = constants.zero_Celsius + 700


def arrhenius(value, energy, T):
    return value * np.exp(-energy / kB * (1 / T - 1 / T_low))


v_hot, I_hot = arrhenius(v, E_v, T_high), arrhenius(I, E_I, T_high)
L_hot = thickness(v_hot, I_hot, P_e)
L_hot_arrhenius = L_e * np.exp((E_I - E_v) / (4 * kB)
                               * (1 / T_high - 1 / T_low))
assert abs(L_hot / L_hot_arrhenius - 1) < 1e-10

ramp = 50.0                                  # K/s
time = np.linspace(0, (T_high - T_low) / ramp, 4001)
T_ramp = T_low + ramp * time
grown = cumulative_trapezoid(arrhenius(v, E_v, T_ramp), time, initial=0)
I_ramp = arrhenius(I, E_I, T_ramp)


def excess_ramp(L):
    during = 2 * np.pi / 3 * trapezoid(I_ramp * (L - grown) ** 3, time)
    after = np.pi / 6 * I_hot / v_hot * (L - grown[-1]) ** 4
    return during + after - 1


L_ramp = brentq(excess_ramp, grown[-1], 3 * L_hot)
assert L_hot < L_ramp < L_hot + grown[-1]

print("TESTS (reduced units)")
print(f"Surface fraction, simulated (law: 0.500): {sim_surface:.3f}")
print(f"Fraction at 0.8 L, simulated: {sim_inside:.3f}")
print(f"Fraction at 0.8 L, formula: {inside_formula:.3f}")
print(f"Thicknesses for exponent test: {L_thin:.1f}, {L_thick:.1f}")
print(f"Their simulated surface fractions: {P_thin:.3f}, {P_thick:.3f}")
print(f"Measured exponent of L in ln(1/P): {exponent:.2f}")
print(f"With incubation, simulated (law: 0.500): {P_inc:.3f}")
print(f"With surface nuclei, simulated: {P_both:.3f}")
print(f"With surface nuclei, formula: {P_both_formula:.3f}")
print(f"Slow grains, direct count, sampled: {direct_sampled:.5f}")
print(f"Slow grains, direct count, formula: {direct_formula:.5f}")
print(f"Slow grains, column count, sampled: {column_sampled:.5f}")
print(f"Slow grains, column count, formula: {column_formula:.5f}")
print("EXAMPLE (rough silicon values, 600 C)")
print(f"Front speed v: {v:.1f} nm/s")
print(f"Nucleation rate I: {I_cm:.1e} cm^-3 s^-1 = {I:.1e} nm^-3 s^-1")
print(f"v/I: {v / I:.3e} nm^4")
print(f"(v/I)^(1/4): {scale:.0f} nm")
print(f"Prefactor for P = 1/e: {L_e / scale:.3f}")
print(f"Prefactor for P = {P_good:.2f}: {L_good / scale:.3f}")
print(f"Thickness for P = 1/e: {L_e:.0f} nm = {L_e / 1000:.2f} um")
print(f"Thickness for P = {P_good:.2f}: {L_good:.0f} nm")
print(f"Regrowth time for P = 1/e thickness: {L_e / v / 60:.1f} min")
print(f"Random surface fraction, {L_implant:.0f} nm layer: "
      f"{random_fraction:.2e}")
print("NEGLECTED EFFECTS (P = 1/e)")
print(f"Incubation time (rough): {t_inc:.0f} s")
print(f"Growth during incubation: {v * t_inc:.0f} nm")
print(f"Thickness with incubation, abrupt start: {L_with_inc:.0f} nm")
print(f"Grain/front speed ratio (assumed): {kappa:.1f}")
print(f"Thickness bounds, slow grains, isotropic growth: {L_slow_low:.0f} to "
      f"{L_slow_high:.0f} nm")
print(f"Surface rate J = I L/2: {J_equal * 1e14:.2e} cm^-2 s^-1")
print(f"Thickness with that surface rate: {L_surface:.0f} nm")
print(f"Thickness if I is ten times larger: "
      f"{thickness(v, 10 * I, P_e):.0f} nm")
print(f"Activation energies E_v, E_I: {E_v:.1f}, {E_I:.1f} eV")
print(f"Front speed at 700 C: {v_hot:.1f} nm/s")
print(f"Nucleation rate at 700 C: {I_hot * 1e21:.2e} cm^-3 s^-1")
print(f"Thickness at 700 C, no incubation: {L_hot:.0f} nm")
print(f"Regrowth time at 700 C: {L_hot / v_hot:.1f} s")
print(f"Ramp rate and duration: {ramp:.0f} K/s, {time[-1]:.1f} s")
print(f"Growth during ramp: {grown[-1]:.1f} nm")
print(f"Thickness at 700 C with ramp, no incubation: {L_ramp:.0f} nm")
print("PASS")
```

Output:

```
TESTS (reduced units)
Surface fraction, simulated (law: 0.500): 0.504
Fraction at 0.8 L, simulated: 0.661
Fraction at 0.8 L, formula: 0.658
Thicknesses for exponent test: 0.8, 1.3
Their simulated surface fractions: 0.805, 0.225
Measured exponent of L in ln(1/P): 3.98
With incubation, simulated (law: 0.500): 0.508
With surface nuclei, simulated: 0.503
With surface nuclei, formula: 0.506
Slow grains, direct count, sampled: 0.01406
Slow grains, direct count, formula: 0.01414
Slow grains, column count, sampled: 0.02553
Slow grains, column count, formula: 0.02568
EXAMPLE (rough silicon values, 600 C)
Front speed v: 1.0 nm/s
Nucleation rate I: 3.0e+08 cm^-3 s^-1 = 3.0e-13 nm^-3 s^-1
v/I: 3.333e+12 nm^4
(v/I)^(1/4): 1351 nm
Prefactor for P = 1/e: 1.176
Prefactor for P = 0.99: 0.372
Thickness for P = 1/e: 1588 nm = 1.59 um
Thickness for P = 0.99: 503 nm
Regrowth time for P = 1/e thickness: 26.5 min
Random surface fraction, 200 nm layer: 2.51e-04
NEGLECTED EFFECTS (P = 1/e)
Incubation time (rough): 3600 s
Growth during incubation: 3600 nm
Thickness with incubation, abrupt start: 5188 nm
Grain/front speed ratio (assumed): 0.3
Thickness bounds, slow grains, isotropic growth: 3375 to 3919 nm
Surface rate J = I L/2: 2.38e+04 cm^-2 s^-1
Thickness with that surface rate: 1301 nm
Thickness if I is ten times larger: 893 nm
Activation energies E_v, E_I: 2.7, 5.0 eV
Front speed at 700 C: 39.9 nm/s
Nucleation rate at 700 C: 2.77e+11 cm^-3 s^-1
Thickness at 700 C, no incubation: 724 nm
Regrowth time at 700 C: 18.1 s
Ramp rate and duration: 50 K/s, 2.0 s
Growth during ramp: 22.3 nm
Thickness at 700 C with ramp, no incubation: 734 nm
PASS
```
